# The recoil force on an effusion cell with a thin orifice: verification in Python

```python
"""Recoil of an effusion cell.

Result under test: vapour at rest with pressure p, effusing without collisions
through a thin orifice of area A into vacuum, pushes the cell back with the
force F = p*A/2, whatever the molecular mass m.
Symbols: T temperature, n number density, J molecules per area and time,
W transmission of a cylindrical orifice (length/radius = ratio),
f force factor of that orifice, so that F = f*p*A/2.
SI units inside the program; diffuse scattering at walls.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, dblquad
from scipy.optimize import brentq

k, pi = sc.k, np.pi
rng = np.random.default_rng(12345)


def gauss(a, b, count):
    x, w = np.polynomial.legendre.leggauss(count)
    return a + (b - a) * (x + 1) / 2, w * (b - a) / 2


def maxwell(n, m, T):
    return lambda v: n * (m / (2*pi*k*T))**1.5 * np.exp(-m*v*v / (2*k*T))


def moments(dist, m, vmax):
    """Density, pressure, outgoing flux and outgoing axial momentum flux."""
    v, wv = gauss(0, vmax, 200)
    c, wc = gauss(0, 1, 20)          # cosine of the angle to the beam axis
    g = dist(v)
    density = 4*pi*np.sum(wv * v**2 * g)
    pressure = 4*pi*m/3*np.sum(wv * v**4 * g)
    flux = 2*pi*np.sum(wv * v**3 * g) * np.sum(wc * c)
    momentum = 2*pi*m*np.sum(wv * v**4 * g) * np.sum(wc * c**2)
    return density, pressure, flux, momentum


def inferred_mass(force, mass_rate, T):
    return pi*k*T*mass_rate**2 / (2*force**2)


# ---- example inputs (rough typical values for a silver cell) ----
T = 1300.0
p_torr = 0.01
p = p_torr * sc.torr
m = 107.87 * sc.atomic_mass
diameter, lid = 1.0e-3, 0.05e-3
melt_diameter = 10e-3
collision_diameter = 0.35e-9
residual_torr = 1e-6
A = pi * diameter**2 / 4
n = p / (k*T)

# ---- test: half the pressure, for widely different masses ----
for factor in (0.05, 0.25, 1.0, 4.0):
    mm = factor * m
    vmax = 10*np.sqrt(2*k*T/mm)
    dens, pres, flux, mom = moments(maxwell(n, mm, T), mm, vmax)
    assert abs(dens/n - 1) < 1e-9 and abs(pres/p - 1) < 1e-9
    assert abs(mom/(p/2) - 1) < 1e-9
    assert abs(flux*np.sqrt(2*pi*mm*k*T)/p - 1) < 1e-9
    assert abs(mom/flux/np.sqrt(pi*mm*k*T/2) - 1) < 1e-9

# ---- test: isotropic but not Maxwellian; recoil law holds, flux law fails ----
dens, pres, flux, mom = moments(lambda v: np.exp(-(v/400.0)**4), m, 1600.0)
assert abs(mom/(pres/2) - 1) < 1e-9
flux_ratio = flux*np.sqrt(2*pi*m*pres/dens)/pres
assert abs(flux_ratio - 1) > 0.02

# ---- test: push missing on the walls of a unit cube, hole in the lid ----
# Axial force per hole area and pressure that the absent inward molecules
# would have exerted, in straight flight from the hole, on the floor and,
# by shear, on the four side walls.
floor_part = dblquad(lambda y, x: 3/(4*pi)/(x*x + y*y + 1)**2.5,
                     -0.5, 0.5, -0.5, 0.5)[0]
side_part = 4*dblquad(lambda y, z: 3/(4*pi)*0.5*z*z/(0.25 + y*y + z*z)**2.5,
                      0, 1, -0.5, 0.5)[0]
missing = floor_part + side_part
assert abs(missing - 0.5) < 1e-7
assert abs((1 - missing) - mom/pres) < 1e-7   # walls agree with the beam


# ---- test: cone that carries half of the recoil ----
def recoil_share(angle):
    part = quad(lambda t: np.cos(t)**2*np.sin(t), 0, angle)[0]
    return part / quad(lambda t: np.cos(t)**2*np.sin(t), 0, pi/2)[0]


half_cone = brentq(lambda a: recoil_share(a) - 0.5, 0.1, 1.5)
assert abs(half_cone - np.arccos(2**(-1/3))) < 1e-9
flux_in_cone = (quad(lambda t: np.cos(t)*np.sin(t), 0, half_cone)[0]
                / quad(lambda t: np.cos(t)*np.sin(t), 0, pi/2)[0])

# ---- test: mass inferred for a mixture of monomers and dimers ----
share = 0.10
mix_force = mix_rate = 0.0
for x, mm in ((1 - share, m), (share, 2*m)):
    _, _, flux, mom = moments(maxwell(x*n, mm, T), mm, 10*np.sqrt(2*k*T/mm))
    mix_force += mom
    mix_rate += mm*flux
mix_mass = inferred_mass(mix_force, mix_rate, T)
mix_formula = ((1 - share)*np.sqrt(m) + share*np.sqrt(2*m))**2
assert abs(mix_mass/mix_formula - 1) < 1e-9


# ---- orifice of finite length: integral equation for the wall flux ----
def orifice_factors(ratio, count=80):
    """W and f; lengths in units of the orifice radius."""
    x, w = gauss(0, ratio, count)

    def to_end(d):      # chance to fly from the wall straight through an end
        return (d*d + 2)/(2*np.sqrt(d*d + 4)) - d/2

    def ring(d):        # wall-to-wall exchange per length
        return 0.5 - d*(d*d + 6)/(2*(d*d + 4)**1.5)

    phi, wphi = gauss(-pi/2, pi/2, 300)

    def axial(d):       # axial momentum exchanged between wall and an end
        c = np.cos(phi)[None, :]
        reach = 2*c/np.sqrt(d[:, None]**2 + 4*c*c)
        return (c*reach**3) @ wphi/(4*pi)

    kernel = ring(np.abs(x[:, None] - x[None, :]))*w[None, :]
    eta = np.linalg.solve(np.eye(count) - kernel, to_end(x))
    q = 2 + ratio**2
    direct = (q - np.sqrt(q*q - 4))/2
    W = direct + 2*np.sum(w*eta*to_end(ratio - x))
    f = 1 - 4*np.sum(w*axial(x)) + 4*np.sum(w*eta*axial(ratio - x))
    return W, f


def trace_orifice(ratio, count):
    """Monte Carlo of the same orifice by following single molecules."""
    rad, az = np.sqrt(rng.random(count)), 2*pi*rng.random(count)
    x, y, z = rad*np.cos(az), rad*np.sin(az), np.zeros(count)
    u, psi = rng.random(count), 2*pi*rng.random(count)
    dx, dy = np.sqrt(1 - u)*np.cos(psi), np.sqrt(1 - u)*np.sin(psi)
    dz = np.sqrt(u)
    passed, cosine_sum = 0, 0.0
    while x.size:
        a = np.maximum(dx*dx + dy*dy, 1e-30)
        b = x*dx + y*dy
        gap = np.maximum(1 - x*x - y*y, 0)
        step = (-b + np.sqrt(b*b + a*gap))/a
        znew = z + step*dz
        out = znew > ratio
        passed += int(out.sum())
        cosine_sum += dz[out].sum()
        stay = (znew >= 0) & ~out
        x, y = (x + step*dx)[stay], (y + step*dy)[stay]
        z = znew[stay]
        r = np.hypot(x, y)
        x, y = x/r, y/r
        u, psi = rng.random(x.size), 2*pi*rng.random(x.size)
        normal, side = np.sqrt(u), np.sqrt(1 - u)*np.cos(psi)
        dx, dy = -normal*x - side*y, -normal*y + side*x
        dz = np.sqrt(1 - u)*np.sin(psi)
    return passed/count, cosine_sum/count/(2/3)


ratio = lid/(diameter/2)
W, f = orifice_factors(ratio)
W_mc, f_mc = trace_orifice(ratio, 1000000)
W_one, f_one = orifice_factors(1.0)
W_one_mc, f_one_mc = trace_orifice(1.0, 1000000)
# statistical error is at most about 6e-4; tolerance is about four times that
for value, sampled in ((W, W_mc), (f, f_mc), (W_one, W_one_mc),
                       (f_one, f_one_mc)):
    assert abs(value - sampled) < 2.5e-3
W_thin, f_thin = orifice_factors(1e-3)
assert abs((1 - W_thin)/1e-3 - 1/2) < 2e-3
assert abs((1 - f_thin)/1e-3 - 1/pi) < 2e-3

# ---- worked example ----
J = p/np.sqrt(2*pi*m*k*T)
rate = J*A
mass_rate = m*rate
force = p*A/2
per_molecule = np.sqrt(pi*m*k*T/2)
light = m/4
light_rate = p*A/np.sqrt(2*pi*light*k*T)
light_momentum = np.sqrt(pi*light*k*T/2)
assert abs(inferred_mass(force, mass_rate, T)/m - 1) < 1e-12
biased_mass = inferred_mass(f*force, W*mass_rate, T)

# ---- neglected effects ----
# Mean free path: the factor sqrt(2) is the mean relative speed over the mean.
v1, v2 = rng.normal(size=(2, 400000, 3))
speed_ratio = (np.linalg.norm(v1 - v2, axis=1).mean()
               / np.linalg.norm(v1, axis=1).mean())
assert abs(speed_ratio - np.sqrt(2)) < 0.01
free_path = k*T/(np.sqrt(2)*pi*collision_diameter**2*p)
collided = 1 - np.exp(-diameter/free_path)

# Depletion: well-mixed cell, every molecule that hits the melt condenses.
S = pi*melt_diameter**2/4
depleted = 1/(1 + W*A/S)
total_area = 10*S
hit_hole, hit_melt = W*A/total_area, S/total_area
escape = sum(hit_hole*(1 - hit_hole - hit_melt)**j for j in range(2000))
assert abs(escape*S/(W*A) - depleted) < 1e-9

# Thermal radiation leaving through the hole: photon gas against formula.
photon_integral = quad(lambda x: x**3/np.expm1(x), 1e-12, 60)[0]
photon_push = 4*pi/3*(k*T)**4/(sc.h*sc.c)**3*photon_integral
radiation = 2*sc.sigma*T**4/(3*sc.c)
assert abs(photon_push/radiation - 1) < 1e-6

print("INPUTS (rough typical values, silver cell)")
print(f"temperature                          {T:.0f} K")
print(f"vapour pressure                      {p_torr:.3g} Torr = {p:.4f} Pa")
print(f"atomic mass                          {m/sc.atomic_mass:.2f} u")
print(f"orifice diameter                     {diameter*1e3:.2f} mm")
print(f"orifice area                         {A*1e6:.4f} mm^2")
print(f"lid thickness                        {lid*1e3:.3f} mm")
print(f"melt diameter                        {melt_diameter*1e3:.1f} mm")
print(f"collision diameter (rough)           {collision_diameter*1e9:.2f} nm")
print(f"residual gas pressure                {residual_torr:.1e} Torr")
print("IDEAL THIN ORIFICE")
print(f"number density                       {n:.4e} m^-3")
print(f"flux J                               {J:.4e} m^-2 s^-1")
print(f"atoms leaving                        {rate:.4e} s^-1")
print(f"mass loss                            {mass_rate*1e9:.4f} ug/s")
print(f"mass loss per hour                   {mass_rate*3.6e9:.3f} mg/h")
print(f"mean axial momentum per atom         {per_molecule:.4e} kg m/s")
print(f"recoil force pA/2                    {force*1e6:.4f} uN")
print(f"recoil force in dyn                  {force*1e5:.5f} dyn")
print(f"recoil as weight                     {force/sc.g*1e9:.2f} ug")
print(f"time to lose that mass               {force/sc.g/mass_rate:.1f} s")
print(f"quarter mass: molecules leaving      {light_rate:.4e} s^-1")
print(f"quarter mass: momentum per molecule  {light_momentum:.4e} kg m/s")
print(f"quarter mass: recoil                 "
      f"{light_rate*light_momentum*1e6:.4f} uN")
print("WALLS AND ANGLES")
print(f"cube: missing push on floor / pA     {floor_part:.4f}")
print(f"cube: missing push on sides / pA     {side_part:.4f}")
print(f"cube: missing push, total / pA       {missing:.4f}")
print(f"half-recoil cone, half-angle         {np.degrees(half_cone):.2f} deg")
print(f"share of molecules in that cone      {flux_in_cone:.4f}")
print(f"non-Maxwellian flux / Maxwell flux   {flux_ratio:.4f}")
print("FINITE LID THICKNESS")
print(f"length / radius                      {ratio:.3f}")
print(f"transmission W, equation / sampled   {W:.4f} / {W_mc:.4f}")
print(f"force factor f, equation / sampled   {f:.4f} / {f_mc:.4f}")
print(f"length = radius: W, eq. / sampled    {W_one:.4f} / {W_one_mc:.4f}")
print(f"length = radius: f, eq. / sampled    {f_one:.4f} / {f_one_mc:.4f}")
print(f"corrected recoil force               {f*force*1e6:.4f} uN")
print(f"corrected mass loss                  {W*mass_rate*1e9:.4f} ug/s")
print(f"mass inferred if W, f are ignored    "
      f"{biased_mass/sc.atomic_mass:.2f} u")
print("OTHER NEGLECTED EFFECTS")
print(f"mean free path                       {free_path*1e3:.1f} mm")
print(f"mean free path / orifice diameter    {free_path/diameter:.1f}")
print(f"collision chance within one diameter {collided*100:.2f} %")
print(f"deficit from saturation, well mixed  {(1 - depleted)*100:.2f} %")
print(f"residual gas / vapour pressure       {residual_torr/p_torr:.1e}")
print(f"radiation via hole / vapour recoil   {radiation/(p/2):.2e}")
print(f"dimer pressure share (imagined)      {share:.2f}")
print(f"inferred mass with dimers            {mix_mass/sc.atomic_mass:.2f} u")
print(f"true mean mass with dimers           "
      f"{(1 + share)*m/sc.atomic_mass:.2f} u")
print("all good")
```

Running it gives:

```
INPUTS (rough typical values, silver cell)
temperature                          1300 K
vapour pressure                      0.01 Torr = 1.3332 Pa
atomic mass                          107.87 u
orifice diameter                     1.00 mm
orifice area                         0.7854 mm^2
lid thickness                        0.050 mm
melt diameter                        10.0 mm
collision diameter (rough)           0.35 nm
residual gas pressure                1.0e-06 Torr
IDEAL THIN ORIFICE
number density                       7.4281e+19 m^-3
flux J                               9.3805e+21 m^-2 s^-1
atoms leaving                        7.3674e+15 s^-1
mass loss                            1.3197 ug/s
mass loss per hour                   4.751 mg/h
mean axial momentum per atom         7.1064e-23 kg m/s
recoil force pA/2                    0.5236 uN
recoil force in dyn                  0.05236 dyn
recoil as weight                     53.39 ug
time to lose that mass               40.5 s
quarter mass: molecules leaving      1.4735e+16 s^-1
quarter mass: momentum per molecule  3.5532e-23 kg m/s
quarter mass: recoil                 0.5236 uN
WALLS AND ANGLES
cube: missing push on floor / pA     0.1681
cube: missing push on sides / pA     0.3319
cube: missing push, total / pA       0.5000
half-recoil cone, half-angle         37.47 deg
share of molecules in that cone      0.3700
non-Maxwellian flux / Maxwell flux   1.0299
FINITE LID THICKNESS
length / radius                      0.100
transmission W, equation / sampled   0.9524 / 0.9523
force factor f, equation / sampled   0.9683 / 0.9687
length = radius: W, eq. / sampled    0.6720 / 0.6719
length = radius: f, eq. / sampled    0.7327 / 0.7326
corrected recoil force               0.5070 uN
corrected mass loss                  1.2568 ug/s
mass inferred if W, f are ignored    104.35 u
OTHER NEGLECTED EFFECTS
mean free path                       24.7 mm
mean free path / orifice diameter    24.7
collision chance within one diameter 3.96 %
deficit from saturation, well mixed  0.94 %
residual gas / vapour pressure       1.0e-04
radiation via hole / vapour recoil   5.40e-04
dimer pressure share (imagined)      0.10
inferred mass with dimers            116.99 u
true mean mass with dimers           118.66 u
all good
```
